# Magnetic shielding by a Dirac 1s electron, derived in two ways

For a one-electron ion with nuclear charge $Z=80$, the lowest-order formula $\sigma=\alpha Z\alpha/3$ gives a magnetic shielding of the nucleus of 1420 ppm. The Dirac equation with a point nucleus gives 3985 ppm. Adding the first relativistic correction, the factor $1+\tfrac{97}{36}(Z\alpha)^2$, gives 2724 ppm, still 32% below the Dirac value. For $Z=1$ the three numbers agree to about one part in $10^4$. Both the coefficient 97/36 and its failure at large $Z$ follow from a closed formula. With $a=Z\alpha$ and $\gamma=\sqrt{1-a^2}$,

$$\sigma=\frac{4\alpha a}{9}\left[\frac{3}{2\gamma-1}-\frac2\gamma-\frac13+\frac1{6(1+\gamma)}\right]=\frac{\alpha a}{3}\left[1+\frac{97}{36}a^2+O(a^4)\right].\tag{1}$$

It is derived below first by power series and then by operator identities.

## The common starting point

**Model and units.** One electron moves around a fixed point nucleus carrying a point magnetic dipole $\mu$, in a uniform field $B$. Nuclear size, recoil and QED corrections are left out. Units are $\hbar=c=m_e=1$ and $e^2=\alpha$ (Gaussian).

**Second-order energy.** The electron charge is $-|e|$, so the magnetic coupling is $|e|\,\boldsymbol\alpha\cdot\mathbf A$ with $\mathbf A=\tfrac12\mathbf B\times\mathbf r+\boldsymbol\mu\times\mathbf r/r^3$. Since $\boldsymbol\alpha\cdot(\mathbf B\times\mathbf r)=\mathbf B\cdot(\mathbf r\times\boldsymbol\alpha)$, taking both vectors along $z$ gives

$$H_B=\tfrac12|e|B\,W,\qquad H_\mu=|e|\mu\,T,\qquad W=(\mathbf r\times\boldsymbol\alpha)_z,\quad T=W/r^3 .$$

The cross term of second-order perturbation theory carries a factor 2, which cancels the $\tfrac12$ in $H_B$. The shielding is defined by the bilinear energy $-\mu B(1-\sigma)$, so

$$\sigma=\alpha\sum_n{}'\frac{\langle0|T|n\rangle\langle n|W|0\rangle}{E_0-E_n}.\tag{2}$$

The sum runs over the whole Dirac spectrum, negative energies included, except the 1s doublet. Couplings within the doublet are the ordinary hyperfine and Zeeman terms, treated separately.

**Radial equations.** Write $\psi=r^{-1}(P\,\Omega_\kappa,\ iQ\,\Omega_{-\kappa})$ with $\Omega_{-\kappa}=-\sigma_r\Omega_\kappa$. From $\boldsymbol\sigma\cdot\mathbf p=-i\sigma_r(\partial_r-\boldsymbol\sigma\cdot\mathbf L/r)$ and $\boldsymbol\sigma\cdot\mathbf L\,\Omega_\kappa=-(1+\kappa)\Omega_\kappa$, the radial Hamiltonian acting on $(P,Q)$ is

$$H_\kappa=\begin{pmatrix}1-a/r&-\partial_r+\kappa/r\\ \partial_r+\kappa/r&-1-a/r\end{pmatrix}.\tag{3}$$

For 1s, $\kappa=-1$. Inserting $P=Nr^\gamma e^{-ar}$ and $Q=qP$ leaves the conditions $a+(1+\gamma)q=0$ and $aq=\gamma-1$, with $E_0=\gamma$. They agree because $a^2=1-\gamma^2$. Hence

$$q=-\frac{a}{1+\gamma},\qquad \frac{1}{1+q^2}=\frac{1+\gamma}2,\qquad \frac{2q}{1+q^2}=-a,\qquad\frac{1-q^2}{1+q^2}=\gamma .\tag{4}$$

With the normalized density $P^2+Q^2\propto r^{2\gamma}e^{-2ar}$, Gamma-function integrals give

$$\langle r\rangle=\frac{2\gamma+1}{2a},\qquad\langle r^{-1}\rangle=\frac a\gamma,\qquad\langle r^{-2}\rangle=\frac{2a^2}{\gamma(2\gamma-1)}.\tag{5}$$

The last integral exists only for $\gamma>\tfrac12$, which is assumed from here on.

**Angular reduction.** Let $\mathbf n=\mathbf r/r$. From $\sigma_r\sigma_i=n_i-i(\mathbf n\times\boldsymbol\sigma)_i$ follows $(\mathbf n\times\boldsymbol\sigma)_z=i(\sigma_r\sigma_z-n_z)$. Take $\Omega_{-1}$ with spin up. The overlap of $n_z\Omega_{-1}$ with $\sigma_r\Omega_{-1}$ is the angular mean of $\sigma_rn_z$, which is $\tfrac13$. The remainder $(n_z-\tfrac13\sigma_r)\Omega_{-1}$ is therefore the $j=\tfrac32$, $l=1$ part. Its squared norm is $\tfrac13-\tfrac19=\tfrac29$, so it equals $\tfrac{\sqrt2}3\Omega_{-2}$. Then

$$(\mathbf n\times\boldsymbol\sigma)_z\Omega_{-1}=-i\left(\tfrac23\Omega_1+\tfrac{\sqrt2}3\Omega_{-2}\right),\qquad(\mathbf n\times\boldsymbol\sigma)_z\Omega_{1}=i\left(\tfrac23\Omega_{-1}+\tfrac{\sqrt2}3\Omega_{2}\right).$$

The second relation follows from the first because $\Omega_1=-\sigma_r\Omega_{-1}$ and $\sigma_r$ anticommutes with $\mathbf n\times\boldsymbol\sigma$. Since $\boldsymbol\alpha$ exchanges upper and lower components, $W\psi_0$ has two parts, $\kappa=-1$ and $\kappa=2$. Their radial functions are $-\tfrac23$ and $-\tfrac{\sqrt2}3$ times $r(Q,P)$. For $T$, replace $r$ by $r^{-2}$. Therefore

$$\sigma=\alpha\left(\tfrac49S_{-1}+\tfrac29S_2\right),\tag{6}$$

where $S_\kappa$ is the overlap of one source with the response to the other:

$$S_\kappa=\int_0^\infty r^{-2}(QX+PY)\,dr,\qquad(E_0-H_\kappa)\binom XY=r\binom QP-\delta_{\kappa,-1}\,\varepsilon\binom PQ .\tag{7}$$

Here $\varepsilon=2\int rPQ\,dr$ removes the component along 1s, and for $\kappa=-1$ the response is taken orthogonal to $(P,Q)$.

**Isotropy.** Both couplings have the same angular factor and $S_\kappa$ is real, so the effective operator on the doublet is symmetric in the indices of $\boldsymbol\mu$ and $\mathbf B$. On a spin-½ doublet the available tensors are $\delta_{ij}$ and $\epsilon_{ijk}\sigma_k$, and symmetry leaves the first. The shielding is a scalar.

**Exchange of the perturbations.** The roles of $r$ and $r^{-2}$ in (7) may be interchanged. For two responses $(X,Y)$ and $(\tilde X,\tilde Y)$, integration by parts leaves the boundary term $[\tilde XY-\tilde YX]_0^\infty$. At infinity it vanishes exponentially. Near the origin the dipole response behaves as $r^{\gamma-1}$. The uniform-field response behaves as $r^\gamma$ for $\kappa=-1$, and for $\kappa=2$ it vanishes at least as fast as $r^{\sqrt{4-a^2}}$ or $r^{\gamma+2}$. The products vanish for $\gamma>\tfrac12$. Each channel can therefore be treated with whichever perturbation has the simpler response: the uniform field for $\kappa=-1$, the nuclear dipole for $\kappa=2$.

## First derivation: terminating power series

Set $X=P\sum_kx_kr^k$, $Y=P\sum_ky_kr^k$ and $v_k=(x_k,y_k)$. The derivative of $r^{\gamma+k}e^{-ar}$ produces one term of power $k-1$ and one of power $k$. Collecting the factor of $Pr^k$ in $(E_0-H_\kappa)(X,Y)$ gives $Mv_k+D_{k+1}v_{k+1}=s_k$, where $s_k$ is the source coefficient and

$$M=\begin{pmatrix}\gamma-1&-a\\a&\gamma+1\end{pmatrix},\qquad D_k=\begin{pmatrix}a&\gamma+k-\kappa\\-(\gamma+k+\kappa)&a\end{pmatrix}.$$

By the two conditions that fixed $q$, $M(1,q)=0$. A series can stop at a vector proportional to $(1,q)$, or where $M$ reproduces the source.

**Channel $\kappa=-1$, uniform field.** By (4) and (5), $\varepsilon=-a\langle r\rangle=-\tfrac12(2\gamma+1)$. The sources are $s_1=(q,1)$ and $s_0=-\varepsilon(1,q)$. Two terms, $v_0$ and $v_1$, must satisfy

$$D_0v_0=0,\qquad Mv_0+D_1v_1=-\varepsilon(1,q),\qquad Mv_1=(q,1).$$

The first equation is solved by $v_0=c(1,q)$, which $M$ annihilates. The determinant of $D_1$ is $a^2+\gamma(\gamma+2)=1+2\gamma$, so the second equation gives

$$v_1=\frac{-\varepsilon}{1+2\gamma}\begin{pmatrix}a&-(\gamma+2)\\\gamma&a\end{pmatrix}\binom1q=\frac12\binom{-(2\gamma+3)q}{2\gamma-1}.$$

The third equation now has to hold without further freedom. With $a=-(1+\gamma)q$ and $aq=\gamma-1$, the components of $Mv_1$ are

$$\tfrac q2\left[-(\gamma-1)(2\gamma+3)+(\gamma+1)(2\gamma-1)\right]=q,\qquad\tfrac12\left[-(\gamma-1)(2\gamma+3)+(\gamma+1)(2\gamma-1)\right]=1,$$

because the bracket equals 2. The series terminates. Orthogonality to 1s reads $c(1+q^2)-2q\langle r\rangle=0$, so $c=-a\langle r\rangle=-\tfrac12(2\gamma+1)$.

Inserting this response in (7) gives

$$S_{-1}=\frac{2qc}{1+q^2}\langle r^{-2}\rangle+\frac{2\gamma-1-(2\gamma+3)q^2}{2(1+q^2)}\langle r^{-1}\rangle .$$

The first term is $\tfrac12a(2\gamma+1)\langle r^{-2}\rangle$. In the second, $(1+\gamma)q^2=1-\gamma$ turns the prefactor into $\tfrac12(2\gamma^2+\gamma-2)$. With (5) and $a^2=1-\gamma^2$,

$$S_{-1}=\frac a\gamma\left[\frac{(2\gamma+1)(1-\gamma^2)}{2\gamma-1}+\frac{2\gamma^2+\gamma-2}2\right]=\frac{a(4-\gamma-2\gamma^2)}{2\gamma(2\gamma-1)}.\tag{8}$$

**Channel $\kappa=2$, nuclear dipole.** The source is $s_{-2}=(q,1)$. The lowest equation, $D_{-1}v_{-1}=(q,1)$, is solved by $v_{-1}=(-1/(1+\gamma),0)$, because the first column of $D_{-1}$ is $(a,-(\gamma+1))$. Next,

$$D_0v_0=-Mv_{-1}=\frac{(\gamma-1,\ a)}{1+\gamma}=\frac{a}{1+\gamma}(q,1).$$

Since $D_0(1,q)=(a+(\gamma-2)q,\ -(\gamma+2)+aq)=-3(q,1)$, the solution is $v_0=-\frac{a}{3(1+\gamma)}(1,q)$. It is annihilated by $M$, and the series stops:

$$X=-\frac{P}{1+\gamma}\left(\frac1r+\frac a3\right),\qquad Y=-\frac{aqP}{3(1+\gamma)} .\tag{9}$$

The solution is unique, because the $\kappa=2$ channel has no bound state at the 1s energy. Overlap with $r(Q,P)$ gives

$$S_2=\frac{-q}{(1+q^2)(1+\gamma)}+\frac{a^2\langle r\rangle}{3(1+\gamma)}=\frac{a}{2(1+\gamma)}+\frac{a(2\gamma+1)}{6(1+\gamma)}=\frac{a(\gamma+2)}{3(1+\gamma)}.\tag{10}$$

**Assembly.** In partial fractions, $S_{-1}/a=-\tfrac12-\tfrac2\gamma+\tfrac3{2\gamma-1}$ and $S_2/(2a)=\tfrac16+\tfrac1{6(1+\gamma)}$. Equation (6) is $\tfrac49\alpha$ times $S_{-1}+\tfrac12S_2$, which is the closed form in (1).

## Second derivation: operator identities

The responses can also be found without an ansatz. Let $\phi=(P,Q)$ now be any $n$s state, with energy $E$ and

$$rP'=P+(1+E)rQ+aQ,\qquad rQ'=(1-E)rP-aP-Q.\tag{11}$$

**Channel $\kappa=-1$.** Apply $E-H_{-1}$ to $r(-Q,P)$ and eliminate the derivatives with (11). The upper component is

$$-(E-1)rQ-aQ+(rP)'+P=2rQ+3P,$$

and the lower one is

$$(rQ)'-Q+(E+1)rP+aP=2rP-Q.$$

With $\sigma_z\phi=(P,-Q)$, the two together read

$$(E-H_{-1})\,r\binom{-Q}P=2r\binom QP+\phi+2\sigma_z\phi .\tag{12}$$

The term $\sigma_z\phi$ is removed by scaling. Apart from the mass term $\sigma_z$, every term of $H_{-1}$ has degree $-1$ in $r$. Calling this part $A$, the scaled function $\phi(\lambda r)$ obeys $(\sigma_z+A/\lambda)\phi(\lambda r)=E\phi(\lambda r)$. Differentiating at $\lambda=1$,

$$(E-H_{-1})\,r\phi'=-A\phi=(\sigma_z-E)\phi .\tag{13}$$

Projection on $\phi$ gives $\int(P^2-Q^2)dr=E$. Eliminating $\sigma_z\phi$ from (12) with (13),

$$r\binom QP=(E-H_{-1})\left[\frac r2\binom{-Q}P-r\phi'\right]-\left(E+\tfrac12\right)\phi .\tag{14}$$

The bracket is the uniform-field response, up to a multiple of $\phi$, and $\varepsilon=-(E+\tfrac12)$. Since $\int r\phi\cdot\phi'\,dr=-\tfrac12$, orthogonality adds $-\tfrac12\phi$. In this channel the first-order response to the field is thus a dilation plus an exchange of the two components, with one sign reversed and a weight $r/2$.

In the overlap with $r^{-2}(Q,P)$, the first part gives $\tfrac12\int(P^2-Q^2)r^{-1}dr$. The dilation gives $-\int(PQ)'r^{-1}dr=-\int PQ\,r^{-2}dr$, with a boundary term $r^{2\gamma-1}$ that vanishes at the origin. The added multiple of $\phi$ gives the same integral again. Hence

$$S_{-1}=\frac12\int_0^\infty\frac{P^2-Q^2}r\,dr-2\int_0^\infty\frac{PQ}{r^2}\,dr .\tag{15}$$

The second integral is the one that fixes the first-order hyperfine splitting. For 1s, (4) and (5) turn the two terms into $\tfrac12\gamma\langle r^{-1}\rangle=\tfrac12a$ and $a\langle r^{-2}\rangle$:

$$S_{-1}=\frac a2+\frac{2a^3}{\gamma(2\gamma-1)} .\tag{16}$$

Over a common denominator the numerator is $\gamma(2\gamma-1)+4(1-\gamma^2)=4-\gamma-2\gamma^2$, which is (8).

**Channel $\kappa=2$.** Apply $E-H_2$ to $(Q/r,0)$. The upper component is $(E-1)Q/r+aQ/r^2$. The lower is $-(Q/r)'-2Q/r^2=-Q'/r-Q/r^2$, which by (11) equals $(E-1)P/r+aP/r^2$. Also $(E-H_2)\phi=(H_{-1}-H_2)\phi=-3(Q,P)/r$. Combining the two,

$$\frac1{r^2}\binom QP=\frac1a(E-H_2)\left[\binom{Q/r}0+\frac{E-1}3\phi\right].\tag{17}$$

For 1s the bracket divided by $a$ is (9). The overlap with $r(Q,P)$ needs $\int Q^2dr=\tfrac12(1-E)$, from the projection of (13), and $2\int rPQ\,dr=-(E+\tfrac12)$:

$$S_2=\frac1a\left[\frac{1-E}2+\frac{(1-E)(2E+1)}6\right]=\frac{(1-E)(E+2)}{3a}.\tag{18}$$

With $E=\gamma$ and $(1-\gamma)/a=a/(1+\gamma)$ this is (10), and (6) again gives (1).

## Where 97/36 comes from

Expanding (16) and (10) for small $a$, with $\gamma\approx1-\tfrac12a^2$,

$$S_{-1}=\frac a2\left(1+4a^2+\dots\right),\qquad S_2=\frac a2\left(1+\tfrac1{12}a^2+\dots\right).$$

The weights in (6) are in the ratio 2 to 1, so the relative correction is

$$\tfrac23\cdot4+\tfrac13\cdot\tfrac1{12}=\tfrac{96}{36}+\tfrac1{36}=\tfrac{97}{36}.$$

Of the 97 parts, 96 come from the hyperfine integral in (15) and one from the $\kappa=2$ channel. The next coefficient in the bracket of (1), from the symbolic expansion, is $289/72\approx4.01$.

The leading term has a simple origin. For slow electrons the energy denominators to negative-energy states are close to 2. Closure over these states gives $\tfrac12\langle TW\rangle=\tfrac12\langle(x^2+y^2)/r^3\rangle=\tfrac13\langle r^{-1}\rangle$, hence $\alpha a/3$. This is the usual diamagnetic shielding. In a discretized spectrum, positive-energy states supply 7.9% of $S_{-1}$ at $a=0.1$ and 2.1% at $a=0.05$, a decrease consistent with this picture.

The second derivation also covers excited s states. In the nonrelativistic limit $1-E\to a^2/(2n^2)$, so (18) gives $S_2\to a/(2n^2)$. In (15) the first term tends to $\tfrac12\langle r^{-1}\rangle=a/(2n^2)$. The second tends to half the squared radial function at the origin, $2a^3/n^3$, and is smaller by a factor of order $a^2$. The leading shielding is then $\alpha a/(3n^2)$.

## Numbers for Z = 50 and Z = 80

For $Z=50$, $a=0.36487$ and $\gamma=0.93106$. Equation (16) gives

$$S_{-1}=0.18243+0.12103=0.30346,$$

and (10) gives $S_2=0.18460$. Then

$$\sigma=0.0072974\left(\tfrac49\times0.30346+\tfrac29\times0.18460\right)=1.2836\times10^{-3},$$

or 1283.6 ppm. The leading term is 887.5 ppm. With the 97/36 correction it becomes 1205.9 ppm, 6.1% below the closed form. At $Z=20$ the same truncation is low by 0.18%.

The value of $\varepsilon$ also fixes the first-order Zeeman energy. The mean of $W$ is $-\tfrac23\varepsilon$, so the bound-electron $g$ factor is $-\tfrac43\varepsilon=\tfrac23(1+2\gamma)$, here 1.9081.

For $Z=80$, $a=0.58379$ and $\gamma=0.8119$. The hyperfine term of (16) is 0.7857, and multiplied by $\tfrac49\alpha$ it contributes 2548 ppm. Everything else adds up to 1436 ppm, close to the leading-order 1420 ppm. Nearly all of the excess noted at the start is therefore the hyperfine integral. The truncated series replaces its factor $1/[\gamma(2\gamma-1)]=1.97$ by 1, which accounts for the shortfall of the 97/36 formula.

The same factor has a pole at $\gamma=\tfrac12$, that is at $Z\approx118.7$. There $\int PQ\,r^{-2}dr$, whose integrand goes as $r^{2\gamma-2}$, diverges at the origin. This is a failure of the point dipole in a point-charge field. A spread-out charge and magnetization change the integrand at small $r$ and remove the divergence. This integral supplies 64% of the $Z=80$ value, so the digits given in this section describe the point-nucleus model and not real ions. A nucleus modelled as a uniformly charged and magnetized sphere lowers $\sigma$ by about 9% at $Z=80$ (rms radius 5.45 fm) and by about 1% at $Z=50$ (4.65 fm), mostly through the spread of charge.

## What each derivation assumes

Both derivations use the one-electron Dirac equation with point charge and point dipole, the angular reduction (6), and the exchange of perturbations, which needs $\gamma>\tfrac12$. Their agreement cannot reveal an error in these shared parts. Those were tested separately: the angular weights and the isotropy by quadrature over the sphere, the closed-form responses in the four-component Cartesian equation, and the exchange by computing $S_2$ with the uniform field as the source. An explicit sum over states confirms $S_{-1}$. The values are in the numerical output.

The first derivation assumes in addition the nodeless 1s form, a single power times an exponential. In return it needs only two-by-two linear algebra, and the termination of each series can be seen directly.

The second uses only the radial equations of an s state in a Coulomb field. The 1s functions enter at the end, in the two integrals of (15). It shows which physical quantity drives the correction and extends to other s states. For $\kappa=2$ this requires that no bound level of that channel coincide with $E$. That holds, because Coulomb levels of the two channels could coincide only if $\sqrt{4-a^2}-\sqrt{1-a^2}$ were an integer, and for $0<a<1$ it lies strictly between 1 and 2.

Neither derivation survives a change of potential as it stands. The scaling step (13) needs a potential of degree $-1$, and (17) uses the term $a/r$ to produce the dipole source. For a screened electron or an extended nucleus, (2) still defines the one-electron response, but the radial equations are then in general solved numerically.

## Table of computed values

```
fine-structure constant alpha = 0.0072973526
angular weight kappa=-1: 0.444444, kappa=2: 0.222222
largest residual of Cartesian Dirac equations = 6.2e-11
series: coefficient of a^2 = 97/36 = 2.694444
series: coefficient of a^4 = 289/72 = 4.013889
a^2 coefficient extrapolated from numerics = 2.69430
a=0.05: positive-energy share of S(kappa=-1) = 0.02136
a=0.1: positive-energy share of S(kappa=-1) = 0.07907
Worked example, one-electron ion Z = 50
a = 0.364868, gamma = 0.931059, q = -0.188947
epsilon (radial mean) = -1.431059 hbar/(m c)
bound-electron g factor = 1.908079
S(kappa=-1): formula 0.30346338, sum over states 0.30346338
S(kappa=2):  formula 0.18460483, integration 0.18460483
sigma: formula 1283.5745 ppm, numerics 1283.5745 ppm
Z, a, closed form, leading term, with 97/36 term (ppm), truncation error (%)
  1 0.007297     17.75300     17.75045     17.75300   -0.00000
 20 0.145947    376.05070    355.00903    375.38411   -0.17726
 50 0.364868   1283.57447    887.52257   1205.88317   -6.05273
 80 0.583788   3984.53210   1420.03612   2724.04112  -31.63460
pole gamma = 1/2 lies at Z = 118.68
```
